# Thermoreflectance signals from transfer matrices and an accelerated pulse sum: verification in Python

```python
# Time-domain thermoreflectance of a film on a half-space.
# Result under test: the lock-in signal per absorbed pulse energy,
#   V(tau) = sum_j h(tau+jT) exp(-i w0 (tau+jT))
#          = (1/T) sum_m H(w0+m ws) exp(i m ws tau),
# its accelerated summation with an error bound, and the sensitivities
# d ln R / d ln x of R = -Re V / Im V for x = kappa and x = G.
# h: probe-averaged surface temperature after a unit energy pulse;
# H: its frequency response; T: pulse period; ws = 2 pi/T;
# w0 = 2 pi f0: modulation; tau: probe delay; p = i omega.
# Film: d, k1, C1. Interface: G. Half-space: kap, C. SI units inside.
import math
import numpy as np
from scipy.linalg import eigh_tridiagonal

BASE = dict(d=80e-9, k1=150.0, C1=2.5e6, G=1e8, kap=50.0, C=2.0e6)
R_PUMP, R_PROBE = 10e-6, 5e-6
F_REP = 80e6
T = 1 / F_REP
WS = 2 * np.pi * F_REP
Q_PULSE = 1e-10
W2 = R_PUMP**2 + R_PROBE**2
LAG_V, LAG_W = np.polynomial.laguerre.laggauss(24)
K2 = 8 * LAG_V / W2          # squared Hankel wavenumbers


def response(p, s):
    """H and its derivatives by ln kappa and ln G; shape (3, len(p))."""
    p = np.atleast_1d(p)[:, None]
    Y = s['kap'] * np.sqrt(K2 + p * s['C'] / s['kap'])
    below = 1 / Y + 1 / s['G']
    q = np.sqrt(K2 + p * s['C1'] / s['k1'])
    y1 = s['k1'] * q
    E = np.exp(-2 * q * s['d'])
    # layer matrix times 2 exp(-q d), acting on (below, 1)
    theta = (1 + E) * below + (1 - E) / y1
    flux = (1 - E) * y1 * below + (1 + E)
    gain = 4 * E / flux**2   # squared flux ratio interface/top
    d_kap = -gain * (2 * s['kap']**2 * K2 + p * s['C'] * s['kap']) / (2 * Y**3)
    d_G = -gain / s['G']
    return 2 / (np.pi * W2) * np.array(
        [(theta / flux) @ LAG_W, d_kap @ LAG_W, d_G @ LAG_W])


def one_sided(a, z, L, b, P):
    """sum_{m>=0} a_m z^m: b*L plain terms, then strided Euler tail."""
    N = b * L
    total = (a[..., :N] * z**np.arange(N)).sum(-1)
    if P == 0:
        return total
    block = a[..., N:N + P * L].reshape(a.shape[:-1] + (P, L))
    w = z**L
    inner = 0
    for n in range(P):
        inner = inner + w**n / (1 - w)**(n + 1) * np.diff(
            block, n=n, axis=-2)[..., 0, :]
    return total + (inner * z**(N + np.arange(L))).sum(-1)


def stride(tau):
    return max(1, round(T / (2 * min(tau, T - tau))))


def signal(tau, f0, s, b=10, P=16, L=None):
    L = L or stride(tau)
    n = (b + P) * L
    w0 = 2 * np.pi * f0
    z = np.exp(1j * WS * tau)
    up = response(1j * (w0 + WS * np.arange(n)), s)
    down = response(1j * (w0 - WS * np.arange(1, n + 1)), s)
    return (one_sided(up, z, L, b, P)
            + np.conj(z) * one_sided(down, np.conj(z), L, b, P)) / T


def contour(tau, f0, s):
    """Pulse sum as a Laplace integral on a parabola around the cut."""
    w0 = 2 * np.pi * f0
    mu, step = w0 / 4, 0.05
    n = int(np.sqrt(1 + 40 / (mu * tau)) / step) + 1
    y = step * np.arange(-n, n + 1)
    p = mu * (1 + 1j * y)**2
    e = p - 1j * w0
    kernel = np.exp(e * tau) / (1 - np.exp(e * T))
    return (response(p, s) * kernel * (1 + 1j * y)).sum(-1) * mu * step / np.pi


def tail_bound(tau, f0, s, b, P, L):
    w = np.exp(1j * WS * tau * L)
    total = 0.0
    for nu in (f0 / F_REP, 1 - f0 / F_REP):
        x = b * L + nu
        size = abs(response(1j * WS * x, s)[0, 0])
        total += (math.sqrt(2) * size * L * math.factorial(P)
                  / ((P - 1) * np.prod(x / L + np.arange(1, P)))
                  / abs(1 - w)**P)
    return total / T


def ratio(v):
    return -v[0].real / v[0].imag


def parts(v):
    """Log-derivatives of in-phase and out-of-phase signals."""
    return v[1:].real / v[0].real, v[1:].imag / v[0].imag


def sens(v):
    a, b = parts(v)
    return a - b


# --- Hankel overlap and layer matrix against real-space quadrature
bulk = dict(d=80e-9, k1=50.0, C1=2.0e6, G=1e30, kap=50.0, C=2.0e6)
f_test = 0.3e6
x, wx = np.polynomial.legendre.leggauss(60)
r, wr = (x + 1) * 1.75 * R_PROBE, wx * 1.75 * R_PROBE
x, wx = np.polynomial.legendre.leggauss(120)
rho, wrho = (x + 1) * 30e-6, wx * 30e-6
phi = 2 * np.pi * np.arange(64) / 64
dist2 = (r[:, None, None]**2 + rho[None, :, None]**2
         + 2 * r[:, None, None] * rho[None, :, None] * np.cos(phi))
pump = (2 / (np.pi * R_PUMP**2) * np.exp(-2 * dist2 / R_PUMP**2)).mean(-1)
q_bulk = np.sqrt(2j * np.pi * f_test * bulk['C'] / bulk['kap'])
t_of_r = pump @ (wrho * np.exp(-q_bulk * rho)) / bulk['kap']
probe = 2 / (np.pi * R_PROBE**2) * np.exp(-2 * r**2 / R_PROBE**2)
H_space = (2 * np.pi * r * probe * wr) @ t_of_r
H_hankel = response(2j * np.pi * f_test, bulk)[0, 0]
err_space = abs(H_hankel / H_space - 1)
assert err_space < 1e-5, err_space

# --- whole signal against finite volumes in depth, summed over pulses
nf = 60
hf = np.full(nf, BASE['d'] / nf)
hs = 2e-9 * 1.04**np.arange(172)


def node_widths(h):
    return 0.5 * (np.append(h, 0) + np.append(0, h))


wf, wsub = node_widths(hf), node_widths(hs)
cap = np.concatenate([BASE['C1'] * wf, BASE['C'] * wsub])
lateral = np.concatenate([BASE['k1'] * wf, BASE['kap'] * wsub])
link = np.concatenate([BASE['k1'] / hf, [BASE['G']], BASE['kap'] / hs])
modes = []
for k2, weight in zip(K2, LAG_W):
    diag = (np.append(link, 0) + np.append(0, link) + lateral * k2) / cap
    off = -link / np.sqrt(cap[:-1] * cap[1:])
    lam, vec = eigh_tridiagonal(diag, off)
    modes.append((lam, weight * vec[0]**2 / cap[0]))
err_fv = 0.0
for f0 in (10e6, 1e6):
    for tau in (0.1e-9, 3e-9):
        v_fv = 0
        for lam, amp in modes:
            e = lam + 2j * np.pi * f0
            v_fv += (amp * np.exp(-e * tau) / (1 - np.exp(-e * T))).sum()
        v_fv *= 2 / (np.pi * W2)
        v = signal(tau, f0, BASE)[0]
        err_fv = max(err_fv, abs(v.real / v_fv.real - 1),
                     abs(v.imag / v_fv.imag - 1))
# tolerance set by the second-order depth grid
assert err_fv < 3e-3, err_fv

# --- convergence study at the shortest delay
tau_c, f_c = 0.1e-9, 10e6
w_c = 2 * np.pi * f_c
L_c = stride(tau_c)
exact = contour(tau_c, f_c, BASE)[0]
n_side = 26 * L_c
err_stride = abs(signal(tau_c, f_c, BASE)[0] / exact - 1)
assert err_stride < 1e-9, err_stride
raw = signal(tau_c, f_c, BASE, b=26, P=0)[0]
err_raw = abs(raw / exact - 1)
z = np.exp(1j * WS * tau_c)
a_up = response(1j * (w_c + WS * n_side), BASE)[0, 0]
a_dn = response(1j * (w_c - WS * (n_side + 1)), BASE)[0, 0]
end_term = (a_up * z**n_side / (1 - z)
            + a_dn * np.conj(z)**(n_side + 1) / (1 - np.conj(z))) / T
assert abs(exact - raw - end_term) < 0.05 * abs(a_up / (1 - z)) / T
asym = 2 / (np.pi * W2) / np.sqrt(
    1j * (w_c + WS * n_side) * BASE['C1'] * BASE['k1'])
assert abs(a_up / asym - 1) < 1e-3
plain = signal(tau_c, f_c, BASE, b=n_side - 8, P=8, L=1)[0]
err_plain = abs(plain / exact - 1)
assert err_plain > 100 * err_stride

sigma = tau_c / 20
M = int(8.5 / (WS * sigma))
m = np.arange(-M, M + 1)
damped = (response(1j * (w_c + WS * m), BASE)[0]
          * np.exp(1j * WS * tau_c * m - (m * WS * sigma)**2 / 2)).sum() / T
dt = 2e-12
curv = (contour(tau_c + dt, f_c, BASE)[0] - 2 * exact
        + contour(tau_c - dt, f_c, BASE)[0]) / dt**2
bias, bias_pred = damped - exact, sigma**2 / 2 * curv
# next order in sigma gives a correction of several per cent
assert abs(bias / bias_pred - 1) < 0.12, abs(bias / bias_pred - 1)

bound_rows = []
for P in (2, 4, 8, 12):
    err = abs(signal(tau_c, f_c, BASE, b=2, P=P)[0] - exact)
    bnd = tail_bound(tau_c, f_c, BASE, 2, P, L_c)
    assert err <= bnd + 1e-11 * abs(exact), (P, err, bnd)
    bound_rows.append((P, err / abs(exact), bnd / abs(exact)))

# --- sensitivities against finite differences of contour results
err_sens = 0.0
for f0 in (10e6, 1e6):
    for tau in (0.1e-9, 3e-9):
        S = sens(signal(tau, f0, BASE))
        for i, name in enumerate(('kap', 'G')):
            hi, lo = dict(BASE), dict(BASE)
            hi[name] *= np.exp(1e-3)
            lo[name] *= np.exp(-1e-3)
            fd = np.log(ratio(contour(tau, f0, hi))
                        / ratio(contour(tau, f0, lo))) / 2e-3
            err_sens = max(err_sens, abs(fd - S[i]))
assert err_sens < 1e-5, err_sens

# --- fit of kappa and G to contour-generated ratios
delays = np.array([0.1, 0.3, 1.0, 3.0]) * 1e-9
data = np.log([ratio(contour(t, 10e6, BASE)) for t in delays])
trial = dict(BASE, kap=35.0, G=0.7e8)
history = [(trial['kap'], trial['G'])]
for _ in range(8):
    vs = [signal(t, 10e6, trial) for t in delays]
    resid = data - np.log([ratio(v) for v in vs])
    jac = np.array([sens(v) for v in vs])
    move = np.linalg.lstsq(jac, resid, rcond=None)[0]
    trial['kap'] *= np.exp(move[0])
    trial['G'] *= np.exp(move[1])
    history.append((trial['kap'], trial['G']))
assert abs(trial['kap'] / BASE['kap'] - 1) < 1e-6
assert abs(trial['G'] / BASE['G'] - 1) < 1e-6

# --- printed numbers
print(f"film: d={BASE['d']*1e9:.0f} nm, k1={BASE['k1']:.0f} W/(m K), "
      f"C1={BASE['C1']/1e6:.1f} MJ/(m^3 K)")
print(f"interface G={BASE['G']/1e6:.0f} MW/(m^2 K); half-space "
      f"kappa={BASE['kap']:.0f} W/(m K), C={BASE['C']/1e6:.1f} MJ/(m^3 K)")
print(f"spots: pump {R_PUMP*1e6:.0f} um, probe {R_PROBE*1e6:.0f} um; "
      f"period T={T*1e9:.1f} ns; absorbed {Q_PULSE*1e9:.1f} nJ per pulse")
print(f"film cooling time C1 d/G = {BASE['C1']*BASE['d']/BASE['G']*1e9:.2f} ns")
print(f"film diffusion time d^2 C1/k1 = "
      f"{BASE['d']**2*BASE['C1']/BASE['k1']*1e9:.3f} ns")
for f0 in (10e6, 1e6):
    depth = np.sqrt(BASE['kap'] / (np.pi * f0 * BASE['C']))
    print(f"penetration depth at {f0/1e6:.0f} MHz = {depth*1e6:.2f} um")
print(f"real-space check, relative difference = {err_space:.1e}")
print(f"finite-volume check, largest relative difference = {err_fv:.1e}")
print("f0/MHz tau/ns  Vin/K    Vout/K   ratio   S_kappa   S_G")
for f0 in (10e6, 1e6):
    for tau in delays:
        v = signal(tau, f0, BASE)
        S = sens(v)
        print(f"{f0/1e6:4.0f} {tau*1e9:6.1f} {v[0].real*Q_PULSE:9.4f} "
              f"{v[0].imag*Q_PULSE:9.4f} {ratio(v):8.4f} {S[0]:8.4f} {S[1]:8.4f}")
print("log-derivatives of Vin and Vout; share of m=0 term in Vout")
print("f0/MHz tau/ns in_kappa out_kappa in_G out_G share")
for f0 in (10e6, 1e6):
    for tau in (0.1e-9, 3e-9):
        v = signal(tau, f0, BASE)
        a, b = parts(v)
        share = response(2j * np.pi * f0, BASE)[0, 0].imag / T / v[0].imag
        print(f"{f0/1e6:4.0f} {tau*1e9:5.1f} {a[0]:8.4f} {b[0]:8.4f} "
              f"{a[1]:8.4f} {b[1]:8.4f} {share:7.4f}")
print(f"convergence at tau={tau_c*1e9:.1f} ns, f0={f_c/1e6:.0f} MHz: "
      f"stride L={L_c}, {n_side} terms per side")
print(f"|1-z| = {abs(1-z):.4f}, |1-z^L| = {abs(1-z**L_c):.4f}")
print(f"relative error, plain truncation = {err_raw:.2e}")
print(f"relative error, Euler stride 1, P=8 = {err_plain:.2e}")
print(f"relative error, Euler stride L, P=16 = {err_stride:.1e}")
print(f"Gaussian damping sigma={sigma*1e12:.0f} ps, {M} terms per side: "
      f"relative bias {abs(bias/exact):.3e}")
print(f"predicted relative bias = {abs(bias_pred/exact):.3e}")
print("2L plain terms per side, then P orders: relative error, bound")
for P, err, bnd in bound_rows:
    print(f"P={P:2d}  {err:.2e}  {bnd:.2e}")
print(f"sensitivity check, largest difference = {err_sens:.1e}")
print("fit at 10 MHz: iteration, kappa in W/(m K), G in MW/(m^2 K)")
for i, (kk, gg) in enumerate(history[:6]):
    print(f"{i} {kk:10.5f} {gg/1e6:10.5f}")
print("all good")
```

It prints:

```
film: d=80 nm, k1=150 W/(m K), C1=2.5 MJ/(m^3 K)
interface G=100 MW/(m^2 K); half-space kappa=50 W/(m K), C=2.0 MJ/(m^3 K)
spots: pump 10 um, probe 5 um; period T=12.5 ns; absorbed 0.1 nJ per pulse
film cooling time C1 d/G = 2.00 ns
film diffusion time d^2 C1/k1 = 0.107 ns
penetration depth at 10 MHz = 0.89 um
penetration depth at 1 MHz = 2.82 um
real-space check, relative difference = 4.0e-07
finite-volume check, largest relative difference = 9.4e-05
f0/MHz tau/ns  Vin/K    Vout/K   ratio   S_kappa   S_G
  10    0.1    2.4922   -0.3796   6.5646   0.4483   0.1594
  10    0.3    2.2805   -0.4035   5.6513   0.4150   0.0798
  10    1.0    1.7299   -0.4585   3.7732   0.3370  -0.0868
  10    3.0    0.9004   -0.4985   1.8061   0.2311  -0.2768
   1    0.1    3.4024   -0.9748   3.4904   0.5038  -0.0348
   1    0.3    3.1903   -0.9772   3.2649   0.4912  -0.0873
   1    1.0    2.6402   -0.9826   2.6869   0.4441  -0.2073
   1    3.0    1.8159   -0.9866   1.8405   0.3293  -0.3053
log-derivatives of Vin and Vout; share of m=0 term in Vout
f0/MHz tau/ns in_kappa out_kappa in_G out_G share
  10   0.1   0.0002  -0.4481  -0.0459  -0.2053  1.1742
  10   3.0  -0.1293  -0.3603  -0.5866  -0.3097  0.8942
   1   0.1  -0.1196  -0.6234  -0.0553  -0.0205  1.0068
   1   3.0  -0.2876  -0.6169  -0.3332  -0.0279  0.9947
convergence at tau=0.1 ns, f0=10 MHz: stride L=62, 1612 terms per side
|1-z| = 0.0503, |1-z^L| = 1.9998
relative error, plain truncation = 3.66e-02
relative error, Euler stride 1, P=8 = 2.02e-07
relative error, Euler stride L, P=16 = 8.8e-15
Gaussian damping sigma=5 ps, 3382 terms per side: relative bias 2.652e-05
predicted relative bias = 2.549e-05
2L plain terms per side, then P orders: relative error, bound
P= 2  1.01e-03  9.30e-02
P= 4  5.23e-05  4.64e-03
P= 8  2.02e-06  6.87e-05
P=12  9.43e-08  1.89e-06
sensitivity check, largest difference = 1.0e-07
fit at 10 MHz: iteration, kappa in W/(m K), G in MW/(m^2 K)
0   35.00000   70.00000
1   46.97053  104.85713
2   49.95502   99.92818
3   49.99999  100.00002
4   50.00000  100.00000
5   50.00000  100.00000
all good
```
